# Why excess atom number rises along a surface phase diagram: a program that tests the result

```python
# Result under test: at fixed temperature and with ONE independent chemical
# potential mu, the surface phases of lowest grand potential per area, gamma,
# follow one another with nondecreasing excess atom number per area,
# Gamma = -d(gamma)/d(mu), and the lower envelope of gamma is concave.
# Model compound AB: symmetric slabs with two equal faces; free energies F are
# measured from the bulk elements; mu_A + mu_B = h (formation free energy).
# Energies in eV, lengths in angstrom (A).
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import logsumexp

h = -1.0
unit_area = 16.0
to_J_m2 = constants.e * 1e20
kB = constants.k / constants.e

# name, number of (1x1) cells per face, N_A, N_B, slab free energy F
slabs = [("P1 (2x1)", 2, 12, 14, -9.2),
         ("P2 (1x1)", 1, 9, 9, -7.4),
         ("P3 (2x2)", 4, 30, 28, -22.0),
         ("P4 (2x2)", 4, 28, 24, -19.2),
         ("P5 (1x1)", 1, 8, 6, -4.9)]


def gamma(slab, mu_A):
    """Surface grand potential per area from its definition."""
    _, cells, n_A, n_B, F = slab
    mu_B = h - mu_A
    return (F - n_A * mu_A - n_B * mu_B) / (2 * cells * unit_area)


def excess(slab):
    """Excess of A over bulk stoichiometry, per area of one face."""
    _, cells, n_A, n_B, _ = slab
    return (n_A - n_B) / (2 * cells * unit_area)


print(f"formation free energy h = {h:.2f} eV; (1x1) area = {unit_area:.1f} A^2")
print(f"window of mu_A: {h:.2f} to {0.0:.2f} eV")
for s in slabs:
    slope = (gamma(s, -0.3) - gamma(s, -0.5)) / 0.2
    assert abs(-slope - excess(s)) < 1e-12
    thicker = (s[0], s[1], s[2] + 3, s[3] + 3, s[4] + 3 * h)
    assert abs(gamma(thicker, -0.37) - gamma(s, -0.37)) < 1e-12
    print(f"{s[0]}: cells {s[1]}, N_A {s[2]}, N_B {s[3]}, F = {s[4]:.1f} eV")
    print(f"   gamma(mu_A=0) = {1e3*gamma(s, 0.0):.3f} meV/A^2, "
          f"Gamma = {excess(s):.5f} A^-2")

# Road 1: scan of the definition, then root finding at each change of phase.
grid = np.linspace(h, 0.0, 1998)
table = np.array([gamma(s, grid) for s in slabs])
winner = table.argmin(axis=0)
envelope = table.min(axis=0)
gammas_excess = np.array([excess(s) for s in slabs])
assert np.all(np.diff(gammas_excess[winner]) >= 0)
assert np.all(np.diff(envelope, 2) < 1e-14)
changes = np.flatnonzero(np.diff(winner))
sequence = [int(winner[0])] + [int(winner[k + 1]) for k in changes]
crossings = []
for k in changes:
    left, right = slabs[winner[k]], slabs[winner[k + 1]]
    crossings.append(brentq(lambda m: gamma(left, m) - gamma(right, m),
                            grid[k], grid[k + 1], xtol=1e-13))

# Road 2: lower convex hull of the points (Gamma, gamma at mu_A = 0).
points = sorted((excess(s), gamma(s, 0.0), i) for i, s in enumerate(slabs))
hull = []
for p in points:
    while len(hull) > 1:
        a, b = hull[-2], hull[-1]
        turn = (b[0]-a[0])*(p[1]-a[1]) - (b[1]-a[1])*(p[0]-a[0])
        if turn > 0:
            break
        hull.pop()
    hull.append(p)
edge_slopes = [(q[1]-p[1])/(q[0]-p[0]) for p, q in zip(hull, hull[1:])]
assert [p[2] for p in hull] == sequence
assert np.allclose(edge_slopes, crossings, atol=1e-10)

print("stable sequence:", " -> ".join(slabs[i][0] for i in sequence))
for m, i, j in zip(crossings, sequence, sequence[1:]):
    g = gamma(slabs[i], m)
    print(f"{slabs[i][0]} -> {slabs[j][0]}: mu_A = {m:.4f} eV, "
          f"gamma = {1e3*g:.3f} meV/A^2 = {g*to_J_m2:.4f} J/m^2")

# Height of the absent phase above the hull = smallest gap to the envelope.
absent = (set(range(len(slabs))) - set(sequence)).pop()
height = gamma(slabs[absent], 0.0) - np.interp(
    excess(slabs[absent]), [p[0] for p in hull], [p[1] for p in hull])
gap = minimize_scalar(
    lambda m: gamma(slabs[absent], m) - min(gamma(s, m) for s in slabs),
    bounds=(h, 0.0), method="bounded", options={"xatol": 1e-10})
assert height > 0 and abs(gap.fun - height) < 1e-8
print(f"{slabs[absent][0]} never stable: smallest gap = {1e3*gap.fun:.3f} "
      f"meV/A^2 at mu_A = {gap.x:.4f} eV")

# Integral of the staircase against the change of the envelope.
bounds = [h] + crossings + [0.0]
area_under = sum(gammas_excess[i] * (b - a)
                 for i, a, b in zip(sequence, bounds, bounds[1:]))
change = envelope[-1] - envelope[0]
assert abs(change + area_under) < 1e-11
print(f"envelope at mu_A = h: {1e3*envelope[0]:.3f} meV/A^2; "
      f"at 0: {1e3*envelope[-1]:.3f} meV/A^2")
print(f"integral of Gamma over the window = {1e3*area_under:.3f} meV/A^2")

# Two tempting but wrong measures are not monotone along the same sequence.
per_cell = [(slabs[i][2] - slabs[i][3]) / 2 for i in sequence]
raw = [slabs[i][2] / slabs[i][1] for i in sequence]
assert min(np.diff(per_cell)) < 0 and min(np.diff(raw)) < 0
print("excess atoms per face and own cell:", per_cell)
print("raw N_A of slab per (1x1) area:", raw)

# Random collections of slabs, evaluated from the definition.
rng = np.random.default_rng(7)
switches = 0
for _ in range(300):
    trial = []
    for _ in range(7):
        cells = int(rng.integers(1, 9))
        n_B = int(rng.integers(8, 15)) * cells
        n_A = n_B + int(rng.integers(-2 * cells, 2 * cells + 1))
        F = n_B * h + 2 * cells * rng.uniform(0.5, 1.2)
        trial.append(("trial", cells, n_A, n_B, F))
    best = np.array([gamma(s, grid) for s in trial]).argmin(axis=0)
    steps = np.diff(np.array([excess(s) for s in trial])[best])
    assert np.all(steps >= -1e-14)
    switches += np.count_nonzero(steps)
assert switches > 100
print(f"random test: 300 sets of 7 slabs, {switches} transitions, all upward")

# Fluctuating coverage: 4x4 periodic lattice gas, all configurations enumerated.
sites, binding, repulsion, T = 16, -0.5, 0.1, 600.0
codes = np.arange(2**sites)
occ = ((codes[:, None] >> np.arange(sites)) & 1).reshape(-1, 4, 4)
number = occ.sum(axis=(1, 2))
pairs = (occ * np.roll(occ, 1, 1) + occ * np.roll(occ, 1, 2)).sum(axis=(1, 2))
energy = binding * number + repulsion * pairs


def omega(mu):
    return -kB * T * logsumexp((mu * number - energy) / (kB * T))


def mean_and_variance(mu):
    w = np.exp((mu * number - energy + omega(mu)) / (kB * T))
    mean = w @ number
    return mean, w @ (number - mean)**2


def ground_coverage(mu):
    return number[np.argmin(energy - mu * number)] / sites


print(f"lattice gas: {sites} sites, binding {binding:.2f} eV, "
      f"repulsion {repulsion:.2f} eV per pair, T = {T:.0f} K")
first, second = binding, binding + 4 * repulsion
d = 0.01
steps0 = [ground_coverage(m) for m in (first-d, first+d, second-d, second+d)]
assert steps0 == [0.0, 0.5, 0.5, 1.0]
print(f"T = 0 steps at mu = {first:.2f} and {second:.2f} eV; coverages "
      f"{steps0[0]:.2f}, {steps0[1]:.2f}, {steps0[3]:.2f}")
for mu in (-0.6, -0.5, -0.3, -0.1, 0.0):
    mean, var = mean_and_variance(mu)
    e = 1e-4
    slope = -(omega(mu + e) - omega(mu - e)) / (2 * e)
    response = (mean_and_variance(mu+e)[0] - mean_and_variance(mu-e)[0])/(2*e)
    assert abs(slope - mean) < 1e-3
    assert abs(response - var / (kB * T)) < 1e-3 * max(1.0, response)
    print(f"mu = {mu:.2f} eV: coverage {mean/sites:.4f}, "
          f"d(coverage)/d(mu) = {var/(kB*T*sites):.4f} 1/eV")

# Competing reconstruction: costs energy per site but binds more strongly.
cost, extra = 0.05, 0.2


def omega_reconstructed(mu):
    return sites * cost + omega(mu + extra)


mu_x = brentq(lambda m: omega_reconstructed(m) - omega(m), -1.2, 0.0)
coverages = []
for mu in np.linspace(-1.0, 0.0, 101):
    rebuilt = omega_reconstructed(mu) < omega(mu)
    coverages.append(mean_and_variance(mu + extra * rebuilt)[0] / sites)
assert np.all(np.diff(coverages) >= -1e-10)
before = mean_and_variance(mu_x)[0] / sites
after = mean_and_variance(mu_x + extra)[0] / sites
assert after > before + 0.01
print(f"reconstruction: cost {cost:.2f} eV per site, "
      f"extra binding {extra:.2f} eV per atom")
print(f"switch at mu = {mu_x:.4f} eV: coverage {before:.4f} -> {after:.4f}")

# Two independent chemical potentials: only the summed product is nonnegative.
intercept = np.array([1.0, 0.5, 0.6])              # bare, X-covered, Y-covered
content = np.array([[0, 0], [1, 0], [0, 1]])       # X and Y atoms per site
start, end = np.array([-0.3, -0.3]), np.array([-0.2, 0.0])
values_start, values_end = (intercept - content @ m for m in (start, end))
delta = content[values_end.argmin()] - content[values_start.argmin()]
product = delta @ (end - start)
assert delta[0] < 0 and end[0] > start[0] and product > 0
for _ in range(500):
    c, n = rng.uniform(0, 1, 8), rng.uniform(-1, 1, (8, 2))
    m1, m2 = rng.uniform(-1, 1, (2, 2))
    i, j = (c - n @ m1).argmin(), (c - n @ m2).argmin()
    assert (n[j] - n[i]) @ (m2 - m1) >= -1e-14
print("bare, X, Y energies per site at mu_X = mu_Y = 0:", intercept, "eV")
print("(mu_X, mu_Y) from", start, "to", end, "eV")
print("grand potentials per site at start:", np.round(values_start, 3), "eV")
print("grand potentials per site at end:", np.round(values_end, 3), "eV")
print(f"change of X: {delta[0]}, of Y: {delta[1]} atoms per site; "
      f"summed product = {product:.2f} eV")

print("no test failed")
```

Output:

```
formation free energy h = -1.00 eV; (1x1) area = 16.0 A^2
window of mu_A: -1.00 to 0.00 eV
P1 (2x1): cells 2, N_A 12, N_B 14, F = -9.2 eV
   gamma(mu_A=0) = 75.000 meV/A^2, Gamma = -0.03125 A^-2
P2 (1x1): cells 1, N_A 9, N_B 9, F = -7.4 eV
   gamma(mu_A=0) = 50.000 meV/A^2, Gamma = 0.00000 A^-2
P3 (2x2): cells 4, N_A 30, N_B 28, F = -22.0 eV
   gamma(mu_A=0) = 46.875 meV/A^2, Gamma = 0.01562 A^-2
P4 (2x2): cells 4, N_A 28, N_B 24, F = -19.2 eV
   gamma(mu_A=0) = 37.500 meV/A^2, Gamma = 0.03125 A^-2
P5 (1x1): cells 1, N_A 8, N_B 6, F = -4.9 eV
   gamma(mu_A=0) = 34.375 meV/A^2, Gamma = 0.06250 A^-2
stable sequence: P1 (2x1) -> P2 (1x1) -> P4 (2x2) -> P5 (1x1)
P1 (2x1) -> P2 (1x1): mu_A = -0.8000 eV, gamma = 50.000 meV/A^2 = 0.8011 J/m^2
P2 (1x1) -> P4 (2x2): mu_A = -0.4000 eV, gamma = 50.000 meV/A^2 = 0.8011 J/m^2
P4 (2x2) -> P5 (1x1): mu_A = -0.1000 eV, gamma = 40.625 meV/A^2 = 0.6509 J/m^2
P3 (2x2) never stable: smallest gap = 3.125 meV/A^2 at mu_A = -0.4000 eV
envelope at mu_A = h: 43.750 meV/A^2; at 0: 34.375 meV/A^2
integral of Gamma over the window = 9.375 meV/A^2
excess atoms per face and own cell: [-1.0, 0.0, 2.0, 1.0]
raw N_A of slab per (1x1) area: [6.0, 9.0, 7.0, 8.0]
random test: 300 sets of 7 slabs, 298 transitions, all upward
lattice gas: 16 sites, binding -0.50 eV, repulsion 0.10 eV per pair, T = 600 K
T = 0 steps at mu = -0.50 and -0.10 eV; coverages 0.00, 0.50, 1.00
mu = -0.60 eV: coverage 0.0921, d(coverage)/d(mu) = 1.1927 1/eV
mu = -0.50 eV: coverage 0.2491, d(coverage)/d(mu) = 1.8658 1/eV
mu = -0.30 eV: coverage 0.5000, d(coverage)/d(mu) = 0.4465 1/eV
mu = -0.10 eV: coverage 0.7509, d(coverage)/d(mu) = 1.8658 1/eV
mu = 0.00 eV: coverage 0.9079, d(coverage)/d(mu) = 1.1927 1/eV
reconstruction: cost 0.05 eV per site, extra binding 0.20 eV per atom
switch at mu = -0.6025 eV: coverage 0.0892 -> 0.4245
bare, X, Y energies per site at mu_X = mu_Y = 0: [1.  0.5 0.6] eV
(mu_X, mu_Y) from [-0.3 -0.3] to [-0.2  0. ] eV
grand potentials per site at start: [1.  0.8 0.9] eV
grand potentials per site at end: [1.  0.7 0.6] eV
change of X: -1, of Y: 1 atoms per site; summed product = 0.20 eV
no test failed
```
